# Surface-optical phonon frequency at a planar Si/SiO2 interface: test program

```python
"""Surface-optical (SO) phonon at a planar oxide/silicon interface.
Result under test: w_SO^2 = w_TO^2 (eps_0 + eps_Si)/(eps_inf + eps_Si), for
eps_ox(w) = eps_inf + (eps_0-eps_inf) w_TO^2/(w_TO^2-w^2), constant eps_Si.
eps_0, eps_inf: oxide permittivity below/above its lattice resonance;
w_TO, w_LO: bulk transverse/longitudinal frequencies; q: in-plane wavevector.
Energies hbar*w are in meV, lengths in nm. Oxide is z<0, silicon is z>0.
The independent side diagonalizes lattice displacements coupled by Poisson's
equation on a grid; it never uses the condition eps_ox = -eps_Si.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

# Rough parameters for Si/SiO2. EPS_INF = 2.5 is a model input: the refractive
# index of SiO2 gives about 2.1, which would raise the SO energy to 59.5 meV.
EPS_0, EPS_INF, EPS_SI, TO = 3.9, 2.5, 11.7, 56.0
Q, TEMPERATURE, MASS, VALLEYS = 0.5, 300.0, 0.19, 2
SHEET_DENSITY, DEPTH = 0.1, 1.5          # nm^-2, nm
GAMMA, EPS_MID, TO_SECOND = 6.0, 3.0, 140.0
SI_OSCILLATOR = 4000.0                   # rough mean optical gap, meV

KT = sc.k * TEMPERATURE / sc.e * 1e3
COULOMB = sc.e / sc.epsilon_0 * 1e12     # e^2/vacuum permittivity, meV nm
H2M = sc.hbar**2 / (MASS * sc.m_e) / sc.e * 1e21   # hbar^2/m, meV nm^2
HBARC = sc.hbar * sc.c / sc.e * 1e12     # meV nm


def eps_ox(w, gamma=0.0):
    lattice = (EPS_0 - EPS_INF) * TO**2
    if gamma:
        return EPS_INF + lattice / (TO**2 - w**2 - 1j * gamma * w)
    return EPS_INF + lattice / (TO**2 - w**2)


def so_energy(partner):
    """Derived formula; partner is the permittivity facing the oxide."""
    return TO * np.sqrt((EPS_0 + partner) / (EPS_INF + partner))


SO = so_energy(EPS_SI)
LO = TO * np.sqrt(EPS_0 / EPS_INF)


def grid_modes(q, thickness, static=0.0, plasma=0.0, depth=0.0):
    """Normal modes of oxide displacements; grounded ends of the grid.
    static: static sheet response; plasma: n e^2 hbar^2/(vacuum perm. * m)."""
    n_ox = round(thickness / 0.05)
    h = np.concatenate([np.full(n_ox, 0.05), np.full(600, 0.03)])
    n = len(h)
    cell = np.arange(n)
    z = np.concatenate([[0.0], np.cumsum(h)]) - thickness
    grad = np.zeros((2 * n, n + 1))
    grad[cell, cell] = q / 2 * np.sqrt(h)
    grad[cell, cell + 1] = q / 2 * np.sqrt(h)
    grad[n + cell, cell] = -1 / np.sqrt(h)
    grad[n + cell, cell + 1] = 1 / np.sqrt(h)
    grad, z = grad[:, 1:-1], z[1:-1]
    in_oxide = np.tile(cell < n_ox, 2)
    background = np.where(in_oxide, EPS_INF, EPS_SI)
    poisson = grad.T @ (background[:, None] * grad)
    node = np.argmin(abs(z - depth))
    poisson[node, node] += static
    coupling = np.sqrt(EPS_0 - EPS_INF) * TO * grad[in_oxide]
    restoring = np.full(len(coupling), TO**2)
    if plasma:
        row = np.zeros(len(z))
        row[node] = np.sqrt(plasma) * q
        coupling = np.vstack([coupling, row])
        restoring = np.append(restoring, 0.0)
    potential = np.linalg.solve(poisson, coupling.T)
    dynamical = np.diag(restoring) + coupling @ potential
    values, vectors = np.linalg.eigh((dynamical + dynamical.T) / 2)
    return np.sqrt(values), potential @ vectors, z


def not_bulk(energies):
    return (abs(energies - TO) > 1e-3) & (abs(energies - LO) > 1e-3)


# One interface mode, its energy, its profile, and the bulk modes
energies, potentials, z = grid_modes(Q, 20.0)
picked = not_bulk(energies)
assert picked.sum() == 1
grid_so = energies[picked][0]
assert abs(grid_so - SO) < 2e-3
assert TO < grid_so < LO
n_lo = int((abs(energies - LO) < 1e-3).sum())
n_to = int((abs(energies - TO) < 1e-3).sum())
assert n_lo == 399 and n_to == 400
profile = potentials[:, picked][:, 0]
profile = profile / profile[np.argmin(abs(z))]
near = abs(z) < 8
profile_error = np.max(abs(profile[near] - np.exp(-Q * abs(z[near]))))
assert profile_error < 1e-3
energies_2q = grid_modes(2 * Q, 20.0)[0]
grid_so_2q = energies_2q[not_bulk(energies_2q)][0]
assert abs(grid_so_2q - SO) < 2e-3       # no dispersion with q

# Ideal metal gate behind a thin oxide
gate_2 = so_energy(EPS_SI * np.tanh(Q * 2.0))
gate_5 = so_energy(EPS_SI * np.tanh(Q * 5.0))
energies = grid_modes(Q, 2.0)[0]
grid_gate = energies[not_bulk(energies)]
assert len(grid_gate) == 1 and abs(grid_gate[0] - gate_2) < 2e-3

# Static response of the electron sheet (one subband)
dos = VALLEYS / (np.pi * H2M)
dn_dmu = dos * (1 - np.exp(-SHEET_DENSITY / (dos * KT)))
mu = KT * np.log(np.expm1(SHEET_DENSITY / (dos * KT)))


def density(level):
    return quad(lambda e: dos / (1 + np.exp((e - level) / KT)),
                0, level + 40 * KT, epsabs=1e-13, epsrel=1e-11)[0]


assert abs(density(mu) / SHEET_DENSITY - 1) < 1e-6
slope = (density(mu + 0.2) - density(mu - 0.2)) / 0.4
assert abs(slope / dn_dmu - 1) < 1e-4
response = COULOMB * dn_dmu
y = response / (2 * EPS_SI * Q)
b = (1 + y) / y * np.exp(2 * Q * DEPTH)
static_so = so_energy(EPS_SI * (b + 1) / (b - 1))
energies = grid_modes(Q, 20.0, static=response, depth=DEPTH)[0]
grid_static = energies[not_bulk(energies)]
assert len(grid_static) == 1 and abs(grid_static[0] - static_so) < 5e-3

# Cold electron sheet: plasmon and SO phonon coupled, with the thermal and
# Fermi velocities of the electrons neglected.
# At this q the upper root lies in the single-particle continuum (up to about
# 162 meV), so it is not a real mode; the dynamic response of the thin sheet
# puts the electronic loss peak near 198 meV.
plasma = SHEET_DENSITY * COULOMB * H2M
w2 = plasma * Q / (2 * EPS_SI)
total, diff = EPS_INF + EPS_SI, EPS_SI - EPS_INF
damp = np.exp(-2 * Q * DEPTH)
cold = np.sqrt(np.sort(np.roots([
    -total,
    total * SO**2 + w2 * total + w2 * damp * diff,
    -w2 * (total * SO**2 + damp * (diff - EPS_0 + EPS_INF) * TO**2)])))
energies = grid_modes(Q, 20.0, plasma=plasma, depth=DEPTH)[0]
grid_cold = energies[not_bulk(energies)]
assert len(grid_cold) == 2 and np.max(abs(grid_cold - cold)) < 0.02
k_fermi = np.sqrt(2 * np.pi * SHEET_DENSITY / VALLEYS)
doppler = H2M * k_fermi * Q

# Retardation; test lengths are in units of hbar*c/SO
Q_TEST = 10.0


def admittance(eps, k0):
    system = np.array([[0.0, eps], [Q_TEST**2 / eps - k0**2, 0.0]])
    magnetic, electric = expm(3.0 * system) @ np.array([0.0, 1.0])
    return electric / magnetic


slow = brentq(lambda w: admittance(eps_ox(w), w / SO)
              + admittance(EPS_SI, w / SO), 1.001 * TO, SO, xtol=1e-11)
e_slow = eps_ox(slow)
q_formula = slow / SO * np.sqrt(e_slow * EPS_SI / (e_slow + EPS_SI))
assert abs(q_formula / Q_TEST - 1) < 1e-6
retarded = brentq(lambda w: Q**2 * (eps_ox(w) + EPS_SI)
                  - (w / HBARC)**2 * eps_ox(w) * EPS_SI,
                  SO - 1, SO, xtol=1e-12)
assert retarded < SO and SO - retarded < 1e-3

# Damping: absorbed power and free decay


def power(w):
    return w * np.imag(-1 / (eps_ox(w, GAMMA) + EPS_SI))


peak = minimize_scalar(lambda w: -power(w) / power(SO), bounds=(50, 70),
                       method="bounded", options={"xatol": 1e-8}).x
half = power(peak) / 2
width = (brentq(lambda w: power(w) - half, peak, 90)
         - brentq(lambda w: power(w) - half, 30, peak))
assert abs(peak - SO) < 1e-4 and abs(width - GAMMA) < 1e-4
free = np.sqrt(SO**2 - GAMMA**2 / 4)
assert abs(eps_ox(free - 0.5j * GAMMA, GAMMA) + EPS_SI) < 1e-9

# Two oxide oscillators


def two_mode_balance(w):
    return (EPS_INF + EPS_SI
            + (EPS_0 - EPS_MID) * TO**2 / (TO**2 - w**2)
            + (EPS_MID - EPS_INF) * TO_SECOND**2 / (TO_SECOND**2 - w**2))


first = brentq(two_mode_balance, TO + 1e-6, TO_SECOND - 1e-6)
second = brentq(two_mode_balance, TO_SECOND + 1e-6, 2 * TO_SECOND)
product = (first * second / (TO * TO_SECOND))**2
assert abs(product - (EPS_0 + EPS_SI) / (EPS_INF + EPS_SI)) < 1e-8

# Silicon dispersion, thermal occupation and allowed wavevectors
eps_si_w = 1 + (EPS_SI - 1) / (1 - (SO / SI_OSCILLATOR)**2)
si_shift = so_energy(eps_si_w) - SO
occupation = 1 / np.expm1(SO / KT)
k_in, k_out = np.sqrt(2 * KT / H2M), np.sqrt(2 * (KT + SO) / H2M)
angle = np.linspace(0, np.pi, 2001)
q_all = np.sqrt(k_in**2 + k_out**2 - 2 * k_in * k_out * np.cos(angle))

print(f"eps_0, eps_inf, eps_Si: {EPS_0}, {EPS_INF}, {EPS_SI}")
print(f"TO energy: {TO:.1f} meV")
print(f"(eps_0+eps_Si)/(eps_inf+eps_Si): {(SO / TO)**2:.5f}")
print(f"SO energy, formula: {SO:.3f} meV")
print(f"SO frequency: {SO * 1e-3 * sc.e / sc.h / 1e12:.2f} THz")
print(f"LO energy: {LO:.3f} meV")
print(f"eps_ox at SO energy: {eps_ox(SO):.4f}")
print(f"SO energy, grid, q=0.5/nm: {grid_so:.4f} meV")
print(f"SO energy, grid, q=1.0/nm: {grid_so_2q:.4f} meV")
print(f"grid mode counts TO, SO, LO: {n_to}, {picked.sum()}, {n_lo}")
print(f"largest error of exp(-q|z|) profile: {profile_error:.1e}")
print(f"example q: {Q} 1/nm; decay length 1/q: {1 / Q:.1f} nm")
print(f"temperature: {TEMPERATURE:.0f} K; kT: {KT:.2f} meV")
print(f"thermal SO occupation: {occupation:.4f}")
print(f"electron mass: {MASS} m_e; valleys: {VALLEYS}")
print(f"absorption q range at electron energy kT: {q_all.min():.3f} to {q_all.max():.3f} 1/nm")
print(f"metal gate, 2 nm oxide: {gate_2:.3f} meV")
print(f"  same, grid: {grid_gate[0]:.3f} meV")
print(f"  shift: {gate_2 - SO:+.3f} meV")
print(f"metal gate, 5 nm oxide, shift: {gate_5 - SO:+.3f} meV")
print(f"two-oscillator TO inputs: {TO:.0f}, {TO_SECOND:.0f} meV")
print(f"intermediate permittivity: {EPS_MID}")
print(f"two-oscillator SO modes: {first:.3f}, {second:.3f} meV")
print(f"  shift of lower mode: {first - SO:+.3f} meV")
print(f"sheet density: {SHEET_DENSITY * 1e14:.1e} 1/cm2")
print(f"sheet depth: {DEPTH} nm")
print(f"static-sheet SO energy: {static_so:.3f} meV")
print(f"  same, grid: {grid_static[0]:.3f} meV")
print(f"  shift: {static_so - SO:+.3f} meV")
print(f"cold-sheet modes: {cold[0]:.3f}, {cold[1]:.3f} meV")
print(f"  same, grid: {grid_cold[0]:.3f}, {grid_cold[1]:.3f} meV")
print(f"  shift of lower mode: {cold[0] - SO:+.3f} meV")
print(f"hbar q v_F (zero-temperature v_F): {doppler:.1f} meV")
print(f"damping gamma: {GAMMA:.1f} meV")
print(f"absorbed-power peak, width: {peak:.3f}, {width:.3f} meV")
print(f"free-decay frequency shift: {free - SO:+.4f} meV")
print(f"SO photon wavevector w/c: {SO / HBARC:.2e} 1/nm")
print(f"retardation shift at example q: {retarded - SO:+.1e} meV")
print(f"retardation shift at q=10 w_SO/c: {slow - SO:+.3f} meV")
print(f"silicon oscillator energy: {SI_OSCILLATOR / 1e3:.1f} eV")
print(f"silicon dispersion shift: {si_shift:+.1e} meV")
print("PASS")
```

Running it gives:

```
eps_0, eps_inf, eps_Si: 3.9, 2.5, 11.7
TO energy: 56.0 meV
(eps_0+eps_Si)/(eps_inf+eps_Si): 1.09859
SO energy, formula: 58.696 meV
SO frequency: 14.19 THz
LO energy: 69.944 meV
eps_ox at SO energy: -11.7000
SO energy, grid, q=0.5/nm: 58.6957 meV
SO energy, grid, q=1.0/nm: 58.6957 meV
grid mode counts TO, SO, LO: 400, 1, 399
largest error of exp(-q|z|) profile: 1.9e-05
example q: 0.5 1/nm; decay length 1/q: 2.0 nm
temperature: 300 K; kT: 25.85 meV
thermal SO occupation: 0.1152
electron mass: 0.19 m_e; valleys: 2
absorption q range at electron energy kT: 0.290 to 1.008 1/nm
metal gate, 2 nm oxide: 59.336 meV
  same, grid: 59.336 meV
  shift: +0.640 meV
metal gate, 5 nm oxide, shift: +0.029 meV
two-oscillator TO inputs: 56, 140 meV
intermediate permittivity: 3.0
two-oscillator SO modes: 57.677, 142.472 meV
  shift of lower mode: -1.018 meV
sheet density: 1.0e+13 1/cm2
sheet depth: 1.5 nm
static-sheet SO energy: 58.084 meV
  same, grid: 58.084 meV
  shift: -0.612 meV
cold-sheet modes: 57.645, 133.680 meV
  same, grid: 57.645, 133.680 meV
  shift of lower mode: -1.050 meV
hbar q v_F (zero-temperature v_F): 112.4 meV
damping gamma: 6.0 meV
absorbed-power peak, width: 58.696, 6.000 meV
free-decay frequency shift: -0.0767 meV
SO photon wavevector w/c: 2.97e-04 1/nm
retardation shift at example q: -9.0e-06 meV
retardation shift at q=10 w_SO/c: -0.257 meV
silicon oscillator energy: 4.0 eV
silicon dispersion shift: -4.3e-04 meV
PASS
```
